# Why convex functionals falsely split a hole between distant oxo clusters: a program that tests the result

```python
# RESULT UNDER TEST
# Two distant identical fragments share one hole: charge q on one, 1-q on the
# other. If a functional's fragment energy E(q) is strictly convex, the pair
# energy E(q)+E(1-q) is lowest at q=1/2, by D = E(0)+E(1)-2E(1/2) > 0, whereas
# the exact energy does not depend on q when tunnelling vanishes.
# Symbols: C curvature of E(q), R separation, k = e^2/(4 pi eps0),
# a fragment radius, eps relative permittivity, lam relaxation energy.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import block_diag
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, dft, fci

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
K = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm


# ---------- exact energy against hole share: two Hubbard clusters ----------
def hubbard_pair(bridge, bias, hop=1.0, repulsion=4.0):
    """Three electrons on two two-site clusters; bias acts on cluster A."""
    h = np.zeros((4, 4))
    for i, j, value in ((0, 1, hop), (2, 3, hop), (1, 2, bridge)):
        h[i, j] = h[j, i] = -value
    h[0, 0] = h[1, 1] = bias
    eri = np.zeros((4, 4, 4, 4))
    for i in range(4):
        eri[i, i, i, i] = repulsion
    energy, vector = fci.direct_spin1.kernel(h, eri, 4, (2, 1))
    density = fci.direct_spin1.make_rdm1(vector, 4, (2, 1))
    electrons_a = density[0, 0] + density[1, 1]
    return 2 - electrons_a, energy - bias * electrons_a


h_single = np.array([[0.0, -1.0], [-1.0, 0.0]])
eri_single = np.zeros((2, 2, 2, 2))
eri_single[0, 0, 0, 0] = eri_single[1, 1, 1, 1] = 4.0
e_neutral = fci.direct_spin1.kernel(h_single, eri_single, 2, (1, 1))[0]
e_hole = np.linalg.eigvalsh(h_single)[0]
bridge = 1e-4
scan = [hubbard_pair(bridge, x * bridge) for x in (-2, -0.5, 0, 0.5, 2)]
shares = np.array([s[0] for s in scan])
flat_error = max(abs(s[1] - e_neutral - e_hole) for s in scan)
assert shares.min() < 0.3 and shares.max() > 0.7
assert abs(shares[2] - 0.5) < 1e-3
assert flat_error < 2 * bridge          # only the tunnelling energy is left
share_biased = hubbard_pair(bridge, 100 * bridge)[0]
assert share_biased > 0.999             # small bias localizes the exact hole


# ---------- real functionals: magnesium with a fractional 3s hole ----------
def set_grid(mf, grid):
    mf.grids.atom_grid = grid
    mf.grids.prune = None
    mf.small_rho_cutoff = 0


FINE = (80, 434)


def atom(q, xc="lda,vwn", basis="def2-tzvp", grid=FINE, field=0.0):
    """Energy (hartree) and density matrices of Mg with charge +q."""
    mol = gto.M(atom="Mg 0 0 0", basis=basis, verbose=0)
    if xc == "HF":
        mf = scf.UHF(mol)
    else:
        mf = dft.UKS(mol)
        mf.xc = xc
        set_grid(mf, grid)

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, len(mo_energy[0])))
        up, down = np.argsort(mo_energy[0]), np.argsort(mo_energy[1])
        occ[0, up[:6]] = 1.0
        occ[1, down[:5]] = 1.0
        occ[1, down[5]] = 1.0 - q
        return occ

    mf.get_occ = occupations
    core = scf.hf.get_hcore(mol) + field * mol.intor("int1e_r")[2]
    mf.get_hcore = lambda *args: core
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    guess = scf.hf.init_guess_by_minao(mol)
    energy = mf.kernel(dm0=np.array([guess / 2, guess / 2]))
    assert mf.converged
    return energy, np.asarray(mf.make_rdm1())


def false_gain(**settings):
    e0, eh, e1 = [atom(q, **settings)[0] for q in (0.0, 0.5, 1.0)]
    return (e0 + e1 - 2 * eh) * HARTREE


charges = np.array([0, 0.25, 0.5, 0.75, 1.0])
lda_runs = [atom(q) for q in charges]
lda = np.array([run[0] for run in lda_runs]) * HARTREE
lda -= lda[0]
line_gap = lda - charges * lda[-1]
assert np.all(np.diff(lda, 2) > 0)      # convex on the sampled charges
gain_half = lda[0] + lda[4] - 2 * lda[2]
gain_quarter = lda[0] + lda[4] - lda[1] - lda[3]
assert gain_half > gain_quarter > 0
# q(1-q) law predicts 3/4; higher even powers of q-1/2 cause the rest
assert abs(gain_quarter / gain_half - 0.75) < 0.05
gain_pbe = false_gain(xc="pbe,pbe")
gain_hf = false_gain(xc="HF")
assert gain_pbe > 0 and gain_hf < 0
basis_shift = false_gain(basis="def2-qzvp") - gain_half
grid_shift = false_gain(grid=(50, 302)) - gain_half
assert abs(basis_shift) < 0.05 and abs(grid_shift) < 0.005

# Whole pair in one calculation, against the sum of its parts
R_MG = 1.2
r_bohr = R_MG / BOHR_NM
pair = gto.M(atom=[["Mg", (0, 0, -r_bohr / 2)], ["Mg", (0, 0, r_bohr / 2)]],
             unit="Bohr", basis="def2-tzvp", charge=1, spin=1,
             symmetry=True, verbose=0)
mf_pair = dft.UKS(pair)
mf_pair.xc = "lda,vwn"
set_grid(mf_pair, FINE)
mf_pair.irrep_nelec = {"A1g": (4, 4), "A1u": (4, 3)}
mf_pair.conv_tol = 1e-8
mf_pair.max_cycle = 100
half_dm = lda_runs[2][1]
start = np.array([block_diag(d, d) for d in half_dm])
e_pair = mf_pair.kernel(dm0=start)
assert mf_pair.converged
e0, eh, e1 = [lda_runs[i][0] for i in (0, 2, 4)]
pair_direct = (e_pair - e0 - e1) * HARTREE
repulsion_mg = K / (4 * R_MG)
dipole_half = 2 * (atom(0.5, field=0.5 / r_bohr**2)[0] - eh) * HARTREE
dipole_local = (atom(0.0, field=1 / r_bohr**2)[0] - e0) * HARTREE
pair_parts = -gain_half + repulsion_mg + dipole_half
assert abs(pair_direct - pair_parts) < 5e-4   # eV; grid and tail overlap
assert pair_direct < dipole_local             # half-half beats localized

# Unequal sites: minimum of the computed curve against the quadratic law
TILT_MG = 0.5
w_mg = K / R_MG
matrix = [[1, s**2, s**4] for s in (0.5, 0.25, 0.0)]
even = np.linalg.solve(matrix, [0.0, -gain_quarter, -gain_half])


def tilted_mg(q):
    s = q - 0.5
    curve = even[0] + even[1] * s**2 + even[2] * s**4
    return curve + w_mg * q * (1 - q) + TILT_MG * q


q_mg = minimize_scalar(tilted_mg, bounds=(0, 1), method="bounded").x
q_mg_law = 0.5 - TILT_MG / (2 * (4 * gain_half - w_mg))
# the law drops quartic terms, which alter the curvature at the centre
assert abs(q_mg - q_mg_law) < 0.25 * abs(q_mg_law - 0.5)

# ---------- resist-like case: rough round parameters ----------
a, R, C, EPS, LAM = 0.5, 3.0, 2.5, 2.5, 0.2     # nm, nm, eV, 1, eV
DISORDER, TEMP, BARRIER, PREFACTOR = 0.1, 300.0, 3.0, 1.0


def cluster_energy(q, eps, lam):
    """Convex term, field energy outside a sphere, relaxed distortion."""
    outside = quad(lambda r: K * q**2 / (2 * r**2), a, np.inf)[0]
    strain = 0.0
    if lam > 0:
        strain = minimize_scalar(lambda x: lam * x**2 - 2 * lam * q * x).fun
    return -C / 2 * q * (1 - q) + (1 / eps - 1) * outside + strain


def pair_energy(q, eps=1.0, lam=0.0, tilt=0.0):
    own = cluster_energy(q, eps, lam) + cluster_energy(1 - q, eps, lam)
    return own + K * q * (1 - q) / (eps * R) + tilt * q


def net_gain(eps, lam):
    return pair_energy(0.0, eps, lam) - pair_energy(0.5, eps, lam)


gain_vacuum = net_gain(1.0, 0.0)
gain_film = net_gain(EPS, LAM)
born = (1 - 1 / EPS) * K / a
assert abs(gain_vacuum - (C - K / R) / 4) < 1e-7
assert abs(gain_film - (C - born - 2 * LAM - K / (EPS * R)) / 4) < 1e-7
q_grid = np.linspace(0, 1, 101)
lowest = q_grid[np.argmin([pair_energy(q) for q in q_grid])]
assert abs(lowest - 0.5) < 1e-9
eps_limit = brentq(lambda e: net_gain(e, LAM), 1.0, 20.0)
q_tilt = minimize_scalar(lambda q: pair_energy(q, tilt=DISORDER),
                         bounds=(0, 1), method="bounded").x
assert abs(q_tilt - (0.5 - DISORDER / (2 * (C - K / R)))) < 1e-4
decay = np.sqrt(2 * sc.m_e * BARRIER * sc.e) / sc.hbar * 1e-9
tunnel = PREFACTOR * np.exp(-decay * (R - 2 * a))
dipole_cage = K * a**3 / (4 * R**4)             # polarizability volume a^3
thermal = sc.k * TEMP / sc.e

print("EXACT HUBBARD PAIR (energies in units of the hopping)")
print(f"on-site repulsion 4, bridge hopping {bridge:.0e}")
print("hole share on A:", " ".join(f"{s:.3f}" for s in shares))
print(f"largest energy change from E(0)+E(1): {flat_error:.1e}")
print(f"hole share at bias of 100 bridges: {share_biased:.5f}")
print("MAGNESIUM, def2-TZVP")
for q, energy, gap in zip(charges, lda, line_gap):
    print(f"LDA q={q:.2f}: E(q)-E(0) {energy:.3f} eV, "
          f"minus straight line {gap:.3f} eV")
print(f"false gain D, LDA: {gain_half:.3f} eV")
print(f"false gain D, PBE: {gain_pbe:.3f} eV")
print(f"D, Hartree-Fock (negative: localizes): {gain_hf:.3f} eV")
print(f"LDA gain at q=1/4 over gain at q=1/2: "
      f"{gain_quarter / gain_half:.3f}")
print(f"shift of LDA D, def2-QZVP basis: {basis_shift:.4f} eV")
print(f"shift of LDA D, coarser grid: {grid_shift:.5f} eV")
print(f"pair separation: {R_MG:.1f} nm")
print(f"spurious repulsion k/(4R): {repulsion_mg:.4f} eV")
print(f"induced dipoles, half-half: {dipole_half:.5f} eV")
print(f"induced dipole, localized: {dipole_local:.5f} eV")
print(f"pair energy from parts, above E(0)+E(1): {pair_parts:.4f} eV")
print(f"pair energy computed whole: {pair_direct:.4f} eV")
print(f"site difference {TILT_MG:.1f} eV: q at minimum {q_mg:.3f}, "
      f"quadratic law {q_mg_law:.3f}")
print("RESIST-LIKE PAIR (rough round parameters)")
print(f"radius {a} nm, separation {R} nm, curvature {C} eV")
print(f"permittivity {EPS}, relaxation energy {LAM} eV")
print(f"k = {K:.4f} eV nm")
print(f"false gain without repulsion C/4: {C / 4:.3f} eV")
print(f"repulsion k/R in vacuum: {K / R:.3f} eV")
print(f"net false gain, isolated pair: {gain_vacuum:.3f} eV")
print(f"threshold distance k/C: {K / C:.3f} nm")
print(f"contact distance 2a: {2 * a:.1f} nm")
print(f"curvature removed by medium: {born:.3f} eV")
print(f"curvature removed by relaxation: {2 * LAM:.3f} eV")
print(f"screened repulsion k/(eps R): {K / (EPS * R):.3f} eV")
print(f"net false gain in film: {gain_film:.4f} eV")
print(f"permittivity where preference vanishes: {eps_limit:.2f}")
print(f"site disorder {DISORDER} eV: isolated-pair q {q_tilt:.3f}")
print(f"barrier {BARRIER} eV, tunnelling prefactor {PREFACTOR} eV")
print(f"tunnelling decay constant: {decay:.2f} per nm")
print(f"tunnelling energy: {tunnel:.1e} eV")
print(f"induced dipoles, half-half, size: {dipole_cage:.1e} eV")
print(f"thermal energy at {TEMP:.0f} K: {thermal:.4f} eV")
print("PASS")
```

Printed output:

```
EXACT HUBBARD PAIR (energies in units of the hopping)
on-site repulsion 4, bridge hopping 1e-04
hole share on A: 0.040 0.247 0.500 0.753 0.960
largest energy change from E(0)+E(1): 4.3e-05
hole share at bias of 100 bridges: 0.99998
MAGNESIUM, def2-TZVP
LDA q=0.00: E(q)-E(0) 0.000 eV, minus straight line 0.000 eV
LDA q=0.25: E(q)-E(0) 1.376 eV, minus straight line -0.559 eV
LDA q=0.50: E(q)-E(0) 3.123 eV, minus straight line -0.746 eV
LDA q=0.75: E(q)-E(0) 5.245 eV, minus straight line -0.558 eV
LDA q=1.00: E(q)-E(0) 7.737 eV, minus straight line 0.000 eV
false gain D, LDA: 1.491 eV
false gain D, PBE: 1.482 eV
D, Hartree-Fock (negative: localizes): -0.112 eV
LDA gain at q=1/4 over gain at q=1/2: 0.748
shift of LDA D, def2-QZVP basis: -0.0111 eV
shift of LDA D, coarser grid: 0.00000 eV
pair separation: 1.2 nm
spurious repulsion k/(4R): 0.3000 eV
induced dipoles, half-half: -0.00118 eV
induced dipole, localized: -0.00349 eV
pair energy from parts, above E(0)+E(1): -1.1925 eV
pair energy computed whole: -1.1925 eV
site difference 0.5 eV: q at minimum 0.448, quadratic law 0.448
RESIST-LIKE PAIR (rough round parameters)
radius 0.5 nm, separation 3.0 nm, curvature 2.5 eV
permittivity 2.5, relaxation energy 0.2 eV
k = 1.4400 eV nm
false gain without repulsion C/4: 0.625 eV
repulsion k/R in vacuum: 0.480 eV
net false gain, isolated pair: 0.505 eV
threshold distance k/C: 0.576 nm
contact distance 2a: 1.0 nm
curvature removed by medium: 1.728 eV
curvature removed by relaxation: 0.400 eV
screened repulsion k/(eps R): 0.192 eV
net false gain in film: 0.0450 eV
permittivity where preference vanishes: 3.08
site disorder 0.1 eV: isolated-pair q 0.475
barrier 3.0 eV, tunnelling prefactor 1.0 eV
tunnelling decay constant: 8.87 per nm
tunnelling energy: 2.0e-08 eV
induced dipoles, half-half, size: 5.6e-04 eV
thermal energy at 300 K: 0.0259 eV
PASS
```
